# Ligand-field triplets of octahedral d2 and a V(III) spectrum: verification in Python

```python
"""
Triplet states of a d2 ion in an octahedral field, and their inversion.

Result under test: with a = E(3T2g)-E(3T1g, lower) and
b = E(3T1g, upper)-E(3T1g, lower), and R = sqrt(b^2+a*b-a^2),
    Delta = 10Dq = (2a-b+R)/2,     15B = (b-2a+R)/2.
B = F2/49-5*F4/441 is the Racah parameter, F0, F2, F4 are Slater integrals,
Delta is the eg-t2g orbital splitting. beta = 15B/(free-ion 3P-3F gap).
The reference calculation uses all ten spin-up determinants, with Coulomb
integrals and the cubic field computed by quadrature on the unit sphere.
Energies are in eV.
"""
from itertools import combinations
import numpy as np
from scipy import constants
from scipy.special import eval_legendre
from sympy import Rational, pi, simplify, sqrt as ssqrt
from sympy.physics.wigner import gaunt

# Quadrature on the sphere, exact for the polynomials needed here.
nodes, node_weights = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
z = np.repeat(nodes, 16)
w = np.repeat(node_weights, 16) / 32
x = np.sqrt(1 - z**2) * np.cos(np.tile(phi, 8))
y = np.sqrt(1 - z**2) * np.sin(np.tile(phi, 8))

# Real d orbitals in the order xz, yz, xy, z2, x2-y2.
orb = np.array([np.sqrt(15) * x * z, np.sqrt(15) * y * z,
                np.sqrt(15) * x * y, np.sqrt(5) / 2 * (3 * z**2 - 1),
                np.sqrt(15) / 2 * (x**2 - y**2)])
assert np.allclose((orb * w) @ orb.T, np.eye(5), atol=1e-12)

# Angular part of the integrals (ij|kl), one array for each multipole k.
cosine = np.clip(np.outer(x, x) + np.outer(y, y) + np.outer(z, z), -1, 1)
pairs = np.einsum('ip,jp,p->ijp', orb, orb, w).reshape(25, -1)
angular = {k: (pairs @ eval_legendre(k, cosine) @ pairs.T).reshape(5, 5, 5, 5)
           for k in (0, 2, 4)}

# Cubic potential: diagonal, with energies in the ratio -4 : 6.
cubic = (orb * w * (x**4 + y**4 + z**4 - 0.6)) @ orb.T
field = 10 * cubic / (cubic[3, 3] - cubic[0, 0])
assert np.allclose(field, np.diag([-4, -4, -4, 6, 6]), atol=1e-11)

dets = list(combinations(range(5), 2))
T1_T2SQ, T1_T2E = dets.index((0, 1)), dets.index((2, 4))
T2_DET, A2_DET = dets.index((2, 3)), dets.index((3, 4))
T1 = [T1_T2SQ, T1_T2E]


def hamiltonian(racah_b, dq, ratio=0.63, f0=0.0):
    """Ten-determinant matrix; ratio = F4/F2 at fixed B."""
    f2 = racah_b / (1 / 49 - 5 * ratio / 441)
    f4 = ratio * f2
    g = f0 * angular[0] + f2 * angular[2] + f4 * angular[4]
    h = np.array([[g[i, k, j, l] - g[i, l, j, k] for k, l in dets]
                  for i, j in dets])
    h += np.diag([dq * (field[i, i] + field[j, j]) for i, j in dets])
    return h, f0 - f4 / 9


def bands(delta, gap):
    """Bands to 3T2g, upper 3T1g and 3A2g from the numerical matrix."""
    h, _ = hamiltonian(gap / 15, delta / 10)
    low, high = np.linalg.eigvalsh(h[np.ix_(T1, T1)])
    return np.array([h[T2_DET, T2_DET] - low, high - low,
                     h[A2_DET, A2_DET] - low])


def invert(a, b):
    root = np.sqrt(b * b + a * b - a * a)
    return (2 * a - b + root) / 2, (b - 2 * a + root) / 2


# Angular coefficients in the complex basis, from exact Gaunt integrals.
def c(k, m, n):
    return ((-1)**m * ssqrt(4 * pi / (2 * k + 1))
            * gaunt(2, k, 2, -m, m - n, n))


table = {(2, 2, 2): Rational(-2, 7), (2, 1, 1): Rational(1, 7),
         (4, 2, 2): Rational(1, 21), (4, 1, 1): Rational(-4, 21)}
squares = {(2, 2, 1): Rational(6, 49), (2, 1, -1): Rational(6, 49),
           (2, 2, -2): Rational(0), (4, 2, 1): Rational(5, 441),
           (4, 2, -2): Rational(70, 441), (4, 1, -1): Rational(40, 441)}
for key, value in table.items():
    assert simplify(c(*key) - value) == 0
for key, value in squares.items():
    assert simplify(c(*key)**2 - value) == 0

# Free-ion terms, and independence of the triplets from F4/F2 at fixed B.
for ratio in (0.4, 0.63, 0.8):
    h, racah_a = hamiltonian(0.1, 0.0, ratio, 2.0)
    expected = [racah_a - 0.8] * 7 + [racah_a + 0.7] * 3
    assert np.allclose(np.linalg.eigvalsh(h), expected, atol=1e-10)
    _, vec = np.linalg.eigh(h[np.ix_(T1, T1)])
    assert np.allclose(vec[:, 1]**2, [0.2, 0.8], atol=1e-10)
    assert np.allclose(vec[:, 0]**2, [0.8, 0.2], atol=1e-10)

# Matrix elements and the whole spectrum, for several field strengths.
for B, Dq, ratio in ((0.1, 0.03, 0.5), (0.08, 0.24, 0.63), (0.05, 0.3, 0.75)):
    h, racah_a = hamiltonian(B, Dq, ratio, 1.3)
    shift = racah_a - 8 * B
    h = h - shift * np.eye(10)
    assert np.isclose(h[T1_T2SQ, T1_T2SQ], 3 * B - 8 * Dq, atol=1e-10)
    assert np.isclose(h[T1_T2E, T1_T2E], 12 * B + 2 * Dq, atol=1e-10)
    assert np.isclose(abs(h[T1_T2SQ, T1_T2E]), 6 * B, atol=1e-10)
    for members in (T1, [T2_DET], [A2_DET]):
        others = [n for n in range(10) if n not in members]
        assert np.allclose(h[np.ix_(members, others)], 0, atol=1e-10)
    weak = np.linalg.eigvalsh([[-6 * Dq, 4 * Dq], [4 * Dq, 15 * B]])
    levels = sorted([weak[0]] * 3 + [weak[1]] * 3 + [2 * Dq] * 3 + [12 * Dq])
    assert np.allclose(np.linalg.eigvalsh(h), levels, atol=1e-10)
    # The field matrix in the numerically found term functions.
    free, _ = hamiltonian(B, 0.0, ratio)
    _, terms = np.linalg.eigh(free[np.ix_(T1, T1)])
    field_block = (h - hamiltonian(B, 0.0, ratio, 1.3)[0]
                   + shift * np.eye(10))[np.ix_(T1, T1)]
    in_terms = terms.T @ field_block @ terms
    assert np.allclose(np.diag(in_terms), [-6 * Dq, 0], atol=1e-10)
    assert np.isclose(abs(in_terms[0, 1]), 4 * Dq, atol=1e-10)

# Inversion recovers parameters; band ordering and allowed ratios.
for delta in np.geomspace(0.02, 50, 25):
    a, b, a2 = bands(delta, 1.0)
    assert np.allclose(invert(a, b), (delta, 1.0), rtol=1e-7)
    assert b > a and 0.8 * delta < a < delta and 2 < a2 / a < 2.25
    assert np.isclose(a2, a + delta, atol=1e-9)
    assert (a2 > b) == (delta > 0.9)
cross = bands(13.5 * 0.08, 15 * 0.08)
assert np.isclose(cross[1], cross[2], atol=1e-10)

# Worked example: rough band positions and a rough free-ion gap.
band_a, band_b, free_gap, sigma = 2.2, 3.2, 1.6, 0.05
delta, gap = invert(band_a, band_b)
B, Dq, beta = gap / 15, delta / 10, gap / free_gap
model = bands(delta, gap)
assert np.allclose(model[:2], [band_a, band_b], atol=1e-10)

# Ground-state composition from numerical eigenvectors.
h, _ = hamiltonian(B, Dq)
block = h[np.ix_(T1, T1)]
energies, vectors = np.linalg.eigh(block)
ground = vectors[:, 0]
_, terms = np.linalg.eigh(hamiltonian(B, 0.0)[0][np.ix_(T1, T1)])
weight_p = (terms[:, 1] @ ground)**2
weight_t2sq = ground[0]**2
assert np.isclose(weight_p, (1 - (15 * B + 6 * Dq) / band_b) / 2, atol=1e-9)
assert np.isclose(weight_t2sq, (1 + (9 * B + 10 * Dq) / band_b) / 2, atol=1e-9)

# Sensitivities: derivative formulas against the numerical model.
root = np.sqrt(band_b**2 + band_a * band_b - band_a**2)
ra = (band_b - 2 * band_a) / (2 * root)
rb = (2 * band_b + band_a) / (2 * root)
slopes = np.array([[2 + ra, -1 + rb], [-2 + ra, 1 + rb]]) / 2
step = 1e-4
jacobian = np.column_stack([
    (bands(delta + step, gap) - bands(delta - step, gap))[:2] / (2 * step),
    (bands(delta, gap + step) - bands(delta, gap - step))[:2] / (2 * step)])
assert np.allclose(np.linalg.inv(jacobian), slopes, atol=1e-6)
err_delta, err_gap = sigma * np.linalg.norm(slopes, axis=1)
err_beta = beta * np.hypot(err_gap / gap, sigma / free_gap)

# Alternative assignment of the second band to 3A2g.
alt_delta = band_b - band_a
alt_gap = band_a * (alt_delta - band_a) / (band_a - 0.8 * alt_delta)
assert np.allclose(bands(alt_delta, alt_gap)[[0, 2]], [band_a, band_b],
                   atol=1e-9)
assert alt_gap < 0

to_cm = constants.e / (constants.h * constants.c) / 100
print(f"input band a, 3T1g to 3T2g (rough): {band_a:.1f} eV")
print(f"input band b, 3T1g to upper 3T1g (rough): {band_b:.1f} eV")
print(f"input free-ion 3P-3F gap (rough): {free_gap:.1f} eV")
print(f"assumed uncertainty of each input: {sigma:.2f} eV")
print(f"free-ion B = gap/15: {free_gap / 15:.4f} eV")
print(f"2a-b = Delta-15B: {2 * band_a - band_b:.4f} eV")
print(f"R = Delta+15B: {root:.4f} eV")
print(f"Delta = 10Dq: {delta:.4f} eV = {delta * to_cm:.0f} cm^-1")
print(f"Dq: {Dq:.4f} eV")
print(f"15B: {gap:.4f} eV")
print(f"B: {B:.4f} eV = {B * to_cm:.0f} cm^-1")
print(f"Dq/B: {Dq / B:.3f} (dimensionless)")
print(f"nephelauxetic ratio beta: {beta:.3f} (dimensionless)")
print(f"uncertainty of Delta: {err_delta:.3f} eV")
print(f"uncertainty of 15B: {err_gap:.3f} eV")
print(f"uncertainty of B: {err_gap / 15:.4f} eV")
print(f"uncertainty of beta: {err_beta:.3f} (dimensionless)")
print(f"dDelta/da, dDelta/db: {slopes[0, 0]:.3f}, {slopes[0, 1]:.3f}"
      " (dimensionless)")
print(f"d(15B)/da, d(15B)/db: {slopes[1, 0]:.3f}, {slopes[1, 1]:.3f}"
      " (dimensionless)")
print("3T1g matrix, basis (3F, 3P), relative to 3F:")
print(f"  diagonal {-6 * Dq:.4f}, {gap:.4f}; off-diagonal {4 * Dq:.4f} eV")
weak = np.linalg.eigvalsh([[-6 * Dq, 4 * Dq], [4 * Dq, gap]])
print(f"3T1g eigenvalues relative to 3F: {weak[0]:.4f}, {weak[1]:.4f} eV")
print(f"3T2g, 3A2g relative to 3F: {2 * Dq:.4f}, {12 * Dq:.4f} eV")
print(f"bands recomputed from ten determinants: {model[0]:.4f},"
      f" {model[1]:.4f} eV")
print(f"predicted 3T1g to 3A2g band: {model[2]:.4f} eV")
print(f"ground-state weight of 3P: {weight_p:.4f} (dimensionless)")
print(f"ground-state weight of t2^2: {weight_t2sq:.4f} (dimensionless)")
print(f"observed ratio b/a: {band_b / band_a:.3f} (dimensionless)")
print(f"if b were the 3A2g band: Delta = {alt_delta:.4f} eV,"
      f" B = {alt_gap / 15:.4f} eV")
print(f"a - Delta in the purely cubic model: {band_a - delta:.4f} eV")
print("all assertions hold")
```

Running it gives:

```
input band a, 3T1g to 3T2g (rough): 2.2 eV
input band b, 3T1g to upper 3T1g (rough): 3.2 eV
input free-ion 3P-3F gap (rough): 1.6 eV
assumed uncertainty of each input: 0.05 eV
free-ion B = gap/15: 0.1067 eV
2a-b = Delta-15B: 1.2000 eV
R = Delta+15B: 3.5270 eV
Delta = 10Dq: 2.3635 eV = 19063 cm^-1
Dq: 0.2364 eV
15B: 1.1635 eV
B: 0.0776 eV = 626 cm^-1
Dq/B: 3.047 (dimensionless)
nephelauxetic ratio beta: 0.727 (dimensionless)
uncertainty of Delta: 0.046 eV
uncertainty of 15B: 0.078 eV
uncertainty of B: 0.0052 eV
uncertainty of beta: 0.054 (dimensionless)
dDelta/da, dDelta/db: 0.915, 0.110 (dimensionless)
d(15B)/da, d(15B)/db: -1.085, 1.110 (dimensionless)
3T1g matrix, basis (3F, 3P), relative to 3F:
  diagonal -1.4181, 1.1635; off-diagonal 0.9454 eV
3T1g eigenvalues relative to 3F: -1.7273, 1.4727 eV
3T2g, 3A2g relative to 3F: 0.4727, 2.8362 eV
bands recomputed from ten determinants: 2.2000, 3.2000 eV
predicted 3T1g to 3A2g band: 4.5635 eV
ground-state weight of 3P: 0.0966 (dimensionless)
ground-state weight of t2^2: 0.9784 (dimensionless)
observed ratio b/a: 1.455 (dimensionless)
if b were the 3A2g band: Delta = 1.0000 eV, B = -0.1257 eV
a - Delta in the purely cubic model: -0.1635 eV
all assertions hold
```
